\section*{Barrier Height from Two Tunnelling Slopes Without a Tunnelling Mass}

\section{The decision and the statement}

To calculate the tunnelling leakage of a dielectric one needs the barrier height at the electrode. A Fowler--Nordheim plot gives one slope, and this slope contains both the height and the tunnelling mass. One must then decide whether to assume a mass or to measure a second slope. If the second slope is the low-bias decay of conductance with thickness, the mass drops out.

Energies are measured from the emitter Fermi level, where the barrier height is $\phi$. The elementary charge $e$ and the field magnitude $F$ are positive. $J$ is the current density, $d$ the film thickness and $G$ the zero-bias conductance per area. The assumptions are as follows.

\begin{enumerate}
\item The conduction-band edge in the film is $U(x)=\phi-eFx$, with no image force and no charge in the film. Both electrodes are alike, so the barrier is flat at zero bias.
\item The wavevector $k$ parallel to the film is conserved. At energy $E$ the wavefunction decays at the rate $\kappa$, where
\begin{equation}
\kappa^2=\frac{2m}{\hbar^2}(U-E)+k^2 ,
\label{eq:kappa}
\end{equation}
with one isotropic mass $m$.
\item Both measurements involve the same $\phi$ and $m$.
\item The temperature is zero, and the metal bands are wide enough to supply every $k$ that contributes appreciably.
\item The transmission is $T=e^{-S}$ with $S=2\int\kappa\,\mathrm dx$ over the forbidden region (the WKB exponent with unit prefactor).
\end{enumerate}

\paragraph{Theorem.} Let $\beta_{\rm loc}$ be minus the local slope of $\ln(Gd)$ against $d$, and let $B_{\rm loc}$ be minus the local slope of $\ln(J/F^2)$ against $1/F$, taken where $eFd>\phi$ by a margin large compared with the energy spread of the tunnelling electrons. For thick barriers and small fields these slopes tend to
\begin{equation}
\beta=\frac{2\sqrt{2m\phi}}{\hbar},\qquad
B=\frac{4\sqrt{2m}\,\phi^{3/2}}{3e\hbar},
\label{eq:slopes}
\end{equation}
and therefore
\begin{equation}
\boxed{\;\phi=\frac{3eB}{2\beta}\;}
\label{eq:main}
\end{equation}
At finite thickness and field, the relative corrections are of order $1/(\beta d)^2$ and $(F/B)^2$.

With $B$ in V/m and $\beta$ in 1/m, $\phi$ is in joules. The rate $\beta$ belongs to the exponential; the raw slope of $\ln G$ also contains a term close to $1/d$, found below.

\section{Lemma 1: low-bias conductance}

\paragraph{Lemma 1.} Under the assumptions,
\begin{equation}
G=\frac{e^2}{4\pi h d^2}\,(1+\beta d)\,e^{-\beta d}.
\label{eq:G}
\end{equation}

\paragraph{Proof.} For each spin and each $k$, the electrons form a one-dimensional channel. Velocity times density of states gives a particle current $\mathrm dE/h$ per energy interval. Summing over spin and $k$,
\begin{equation}
J=\frac{2e}{h}\int\mathrm dE\int\frac{\mathrm d^2k}{(2\pi)^2}\,T(E,k)\,[f_1(E)-f_2(E)],
\label{eq:J}
\end{equation}
where $f_1$ and $f_2$ are the emitter and collector occupations. For a small voltage $V$ at zero temperature, their difference is unity over an energy interval $eV$ at the Fermi level. The change of $T$ with $V$ multiplies this already small difference and does not enter the linear term. Since $\mathrm d^2k=2\pi k\,\mathrm dk$,
\begin{equation}
G=\frac{2e^2}{h}\,\frac1{2\pi}\int_0^\infty k\,e^{-2\kappa d}\,\mathrm dk,
\qquad \kappa^2=\kappa_0^2+k^2,
\end{equation}
with $\kappa_0=\sqrt{2m\phi}/\hbar=\beta/2$. Differentiating $\kappa^2$ gives $k\,\mathrm dk=\kappa\,\mathrm d\kappa$. Integration by parts then yields
\begin{align}
\int_{\kappa_0}^{\infty}\kappa e^{-2\kappa d}\,\mathrm d\kappa
&=\frac{\kappa_0}{2d}e^{-2\kappa_0d}
+\frac1{2d}\int_{\kappa_0}^{\infty}e^{-2\kappa d}\,\mathrm d\kappa\\
&=\left(\frac{\kappa_0}{2d}+\frac1{4d^2}\right)e^{-2\kappa_0d}
=\frac{1+\beta d}{4d^2}\,e^{-\beta d}.
\end{align}
Multiplication by $e^2/(\pi h)$ gives (\ref{eq:G}). $\square$

Apart from a constant, $\ln(Gd)=\ln(1+\beta d)-\ln d-\beta d$, so
\begin{align}
\beta_{\rm loc}
&=\beta+\frac1d-\frac{\beta}{1+\beta d}\\
&=\beta+\frac1{d(1+\beta d)}.
\label{eq:bloc}
\end{align}
The correction relative to $\beta$ is $1/[\beta d(1+\beta d)]$. If $\ln G$ is plotted instead, the extra $-\ln d$ adds $1/d$ to the decay rate. Multiplying $G$ by $d$ removes this larger term.

\section{Lemma 2: Fowler--Nordheim current}

\paragraph{Lemma 2.} For $B/F\gg1$ and a triangular barrier that ends inside the film,
\begin{equation}
J=\frac{e^3F^2}{8\pi h\phi}\,e^{-B/F}
\left[1-\frac FB+O\!\left(\frac{F^2}{B^2}\right)\right].
\label{eq:FN}
\end{equation}

\paragraph{Proof.} Let an electron lie $\eta=-E\ge0$ below the Fermi level, and define $w=\hbar^2k^2/(2m)$. Equation (\ref{eq:kappa}) becomes
\begin{equation}
\kappa^2=\frac{2m}{\hbar^2}(\phi+u-eFx),\qquad u=\eta+w .
\end{equation}
The forbidden region ends at $x=(\phi+u)/(eF)$. Let $z=\phi+u-eFx$, so that $\mathrm dx=-\mathrm dz/(eF)$. The minus sign reverses the limits:
\begin{align}
S&=\frac{2\sqrt{2m}}{\hbar eF}\int_0^{\phi+u}\sqrt z\,\mathrm dz
=\frac{4\sqrt{2m}}{3\hbar eF}(\phi+u)^{3/2}\\
&=\frac BF\left(1+\frac u\phi\right)^{3/2}.
\label{eq:S}
\end{align}

In (\ref{eq:J}) the occupation difference is unity for $0<\eta<eV$ and vanishes below. Because $eV=eFd>\phi$, the integral may be extended to infinite $\eta$ with an exponentially small error. The relevant energies follow from the linear term of (\ref{eq:S}): $\mathrm dS/\mathrm du=3B/(2F\phi)=\beta/(eF)$ at $u=0$, so electrons within a few times $eF/\beta$ of the Fermi level dominate. This is the energy spread named in the theorem.

With $k\,\mathrm dk=m\,\mathrm dw/\hbar^2$,
\begin{equation}
J=\frac{em}{\pi h\hbar^2}\int_0^\infty\!\mathrm d\eta\int_0^\infty\!\mathrm dw\,e^{-S(\eta+w)}
=\frac{em}{\pi h\hbar^2}\int_0^\infty u\,e^{-S(u)}\,\mathrm du .
\end{equation}
The factor $u$ appears because, at fixed $u$, $\eta$ can take any value from zero to $u$.

Set $s=B/F$ and $y=u/\phi$. The remaining integral is $\phi^2I$, with $I=\int_0^\infty y\exp[-s(1+y)^{3/2}]\,\mathrm dy$. Substitute $(1+y)^{3/2}=1+v$, which makes the exponent linear, and integrate by parts using $y\,\mathrm dy=\mathrm d(y^2/2)$:
\begin{equation}
I=s e^{-s}\int_0^\infty\frac{y^2}{2}\,e^{-sv}\,\mathrm dv .
\end{equation}
For large $s$ only small $v$ matters. There,
\begin{align}
y&=(1+v)^{2/3}-1=\frac{2v}{3}-\frac{v^2}{9}+\cdots,\\
\frac{y^2}{2}&=\frac{2v^2}{9}-\frac{2v^3}{27}+\cdots .
\end{align}
Since $\int_0^\infty v^n e^{-sv}\,\mathrm dv=n!/s^{n+1}$,
\begin{equation}
I=e^{-s}\left(\frac4{9s^2}-\frac4{9s^3}+\cdots\right)
=\frac{4e^{-s}}{9s^2}\left(1-\frac1s+\cdots\right).
\end{equation}
Finally, $B^2=32m\phi^3/(9e^2\hbar^2)$, so the leading prefactor is
\begin{equation}
\frac{em\phi^2}{\pi h\hbar^2}\,\frac{4F^2}{9B^2}
=\frac{em\phi^2}{\pi h\hbar^2}\,
\frac{4F^2e^2\hbar^2}{32m\phi^3}
=\frac{e^3F^2}{8\pi h\phi},
\end{equation}
which proves (\ref{eq:FN}). $\square$

The derivative of $I$ with respect to $s$ is an integral of the same type, so the expansion may be differentiated term by term. Since $\ln(J/F^2)={\rm const}-s-1/s+O(s^{-2})$,
\begin{equation}
B_{\rm loc}=B\left[1-\left(\frac FB\right)^2+O\!\left(\frac{F^3}{B^3}\right)\right].
\label{eq:Bloc}
\end{equation}
The $-F/B$ term changes the current more than it changes the slope. If $\ln J$ is plotted without division by $F^2$, the term $2\ln F$ adds $2F$ to the apparent $B$.

\section{Proof of the theorem and its meaning}

Lemmas 1 and 2 give the limiting slopes (\ref{eq:slopes}). Their ratio is
\begin{equation}
\frac{eB}{\beta}
=\frac{4\sqrt{2m}\,\phi^{3/2}}{3\hbar}\,
\frac{\hbar}{2\sqrt{2m\phi}}
=\frac{2\phi}{3},
\end{equation}
which is (\ref{eq:main}). The finite-thickness and finite-field corrections follow from (\ref{eq:bloc}) and (\ref{eq:Bloc}). $\square$

The mass can be found afterwards. From $\beta^2=8m\phi/\hbar^2$ and (\ref{eq:main}),
\begin{equation}
m=\frac{\hbar^2\beta^2}{8\phi}=\frac{\hbar^2\beta^3}{12eB}.
\label{eq:mass}
\end{equation}
A small relative error in $\beta$ therefore enters the mass three times over, but the height only once.

\paragraph{Remark 1: origin of the factor.} Low-bias electrons cross the film at full depth $\phi$ below the band edge. In the triangular barrier the depth $U$ falls uniformly from $\phi$ to zero. For a general decay law $\kappa(U)$ at $k=0$, the substitution $\mathrm dx=-\mathrm dU/(eF)$ gives
\begin{equation}
\frac{eB}{\beta}=\frac{1}{\kappa(\phi)}\int_0^\phi\kappa(U)\,\mathrm dU .
\label{eq:general}
\end{equation}
The right-hand side is $\phi$ times the average decay rate divided by its value at full depth. For the square-root law this fraction is $2/3$. Any constant factor in $\kappa$, including $\sqrt m$, cancels, but the numerical fraction depends on the dispersion.

\paragraph{Remark 2: a two-band barrier.} Take $\kappa^2=(2m/\hbar^2)U(1-U/E_g)$, where $E_g$ is the band gap. To first order in $\phi/E_g$,
\begin{align}
\int_0^\phi\sqrt U\left(1-\frac{U}{2E_g}\right)\mathrm dU
&=\frac23\phi^{3/2}\left(1-\frac{3\phi}{10E_g}\right),\\
\frac{3eB}{2\beta}
&\simeq\phi\,\frac{1-3\phi/(10E_g)}{1-\phi/(2E_g)}
\simeq\phi\left(1+\frac{\phi}{5E_g}\right).
\end{align}
The parabolic formula then overestimates the height, although the mass still cancels. With a known gap, (\ref{eq:general}) can be solved for $\phi$ instead.

\paragraph{Remark 3: unlike electrodes.} If the collector barrier is $\phi+\Delta$, the zero-bias barrier is sloped and $\beta$ contains the average of $\sqrt U$ across it. For small $\Delta$ this average is $\sqrt\phi\,[1+\Delta/(4\phi)]$. With $F$ the true field in the film, $B$ still contains the emitter height, and the formula returns approximately $\phi-\Delta/4$.

\paragraph{Remark 4: thickness errors.} Suppose every recorded thickness is $\lambda$ times the true one, and fields are computed as voltage over thickness. Then recorded fields are $F/\lambda$. Keeping $B/F$ and $\beta d$ unchanged requires both fitted slopes to be divided by $\lambda$, so their ratio is unaffected. A constant offset behaves differently: it leaves the exponential rate $\beta$ unchanged, apart from a small shift of the fitted value through the factor $d$ in $\ln(Gd)$, but it alters the field scale of the thick film, and hence $B$.

\section{Worked example: silicon dioxide}

The example takes SiO$_2$ between model metal electrodes, with rough typical values $\phi=3.2$ eV and $m=0.42\,m_0$, where $m_0$ is the free-electron mass. The metal band depth is set to 10 eV and the electron mass in the metal to $m_0$. Low-bias films span 1.5 to 3.0 nm. The Fowler--Nordheim film is 8.0 nm thick and is used from 6.5 to 9.5 MV/cm. At the lowest field the tunnelling path at the Fermi level is 4.92 nm, so the triangle ends inside the film.

Equation (\ref{eq:slopes}) gives $B=253.4$ MV/cm and $\beta=11.88$ nm$^{-1}$. At 8 MV/cm, the leading term of (\ref{eq:FN}) is $5.40\times10^{-7}$ A/cm$^2$, while the WKB energy integral gives $5.24\times10^{-7}$ A/cm$^2$. Their ratio, 0.970, is close to $1-F/B=0.968$.

A stronger test replaces WKB by exact transmission for the effective-mass Schr\"odinger equation: a rectangular barrier at low bias, and Airy functions without collector reflection at high field. Both are summed over transverse wavevector, and the high-field current also over energy. Straight-line fits to these currents give:

\begin{center}
\begin{tabular}{cccc}
$m/m_0$ & $B$ (MV/cm) & $\beta$ (nm$^{-1}$) & $3eB/(2\beta)$ (eV)\\
0.20 & 174.6 & 8.20 & 3.19\\
0.42 & 253.2 & 11.90 & 3.19\\
1.00 & 390.9 & 18.36 & 3.19
\end{tabular}
\end{center}

The mass changes by a factor of five and each slope by more than two, while the extracted height stays within 0.3\% of the input. For the middle row, $253.2$ MV/cm is $25.32$ V/nm, and
\begin{equation}
\phi=\frac32\times\frac{25.32\ {\rm eV/nm}}{11.90\ {\rm nm}^{-1}}
=3.19\ {\rm eV}=5.11\times10^{-19}\ {\rm J}.
\end{equation}
Equation (\ref{eq:mass}) returns $0.422\,m_0$.

Now suppose that a mass of $0.50\,m_0$ is assumed and one slope is used. Equation (\ref{eq:slopes}) gives $\phi\propto m^{-1/3}$ at fixed $B$ and $\phi\propto m^{-1}$ at fixed $\beta$. The results are 3.02 eV from $B$ alone and 2.70 eV from $\beta$ alone, which are 6\% and 16\% below the input. Using both slopes avoids this error.

Leaving the power-law factors in the plots raises $B$ to 268.8 MV/cm and $\beta$ to 12.36 nm$^{-1}$. The two shifts partly cancel here, leaving 3.26 eV.

\section{What the model neglects}

The shifts below are computed one at a time, with the other settings of the example held fixed.

At 300 K the fitted $B$ falls to 248.7 MV/cm and the extracted height to 3.14 eV, 2\% below the input. An electron raised by a small energy $W$ gains a factor of about $\exp[\beta W/(eF)]$ in transmission. This gain is larger at lower field, which flattens the Fowler--Nordheim plot.

Image forces, with a rough optical permittivity of 2.1 and only their effect on the exponents included, reduce $B$ and $\beta$ by 2.4\% and 2.5\%. The extracted height remains 3.20 eV, so the shifts nearly cancel for these thicknesses and fields. This is a result for the example, not a general cancellation. The emitter image alone lowers $B$ by only 1.0\%; the rest comes from the images involving the collector face and depends on the thickness of the high-field film. With the same fields, a 6 nm film gives 3.09 eV and a 12 nm film 3.24 eV.

A collector barrier higher by 0.2 eV gives 3.15 eV, as Remark 3 predicts. Reflection at a perfectly flat collector makes the current through the 8 nm film oscillate with field, by about 30\% either way at the lowest fields and about 15\% at the highest. For the 13 fields fitted here the oscillations nearly average out, and $B$ changes by less than 0.1\%. This small value is accidental: films between 7.4 and 8.6 nm thick give shifts of up to 1 to 2\%, of either sign. At 0.1 V across 2 nm, $J/(GV)=1.006$, so finite measuring bias adds 0.6\% to the conductance in this model.

The largest computed shift comes from the dispersion. A two-band law with a rough gap of 9 eV gives 3.53 eV, 10\% above the input. The first-order estimate in Remark 2 gives 7\%; higher powers of $\phi/E_g$ account for the rest.

For real SiO$_2$, the chosen height and mass are of the usual size for a metal contact, and the highest field lies just below a rough breakdown field of 10 MV/cm. The thin films are far thinner than a typical interlayer dielectric, so the low-bias measurement needs dedicated test structures. Among the effects computed here, the departure from parabolic decay matters most, and the two-band estimate puts the resulting error near 10\%. Deposited and porous low-k films can also conduct through traps. Their slopes then need not describe a single barrier, and the present model gives no estimate of that error. Roughness and trapped charge are also left out. Equation (\ref{eq:main}) should therefore be applied where direct and Fowler--Nordheim tunnelling have been established as the dominant currents in their respective ranges. The numerical output printed after the text lists the values used here, apart from the size of the current oscillations, the emitter-only image shift, and the reflection and image results for other film thicknesses.

\section*{Computed values}
\begin{verbatim}
SiO2 example, rough typical parameters
input barrier: 3.200 eV
input mass: 0.420 m0
metal band depth: 10.0 eV
thin films from: 1.5 nm
thin films to: 3.0 nm
thick film: 8.0 nm
lowest field: 6.5 MV/cm
highest field: 9.5 MV/cm
rough breakdown field: 10.0 MV/cm
longest tunnel path: 4.92 nm
formula B: 253.41 MV/cm
formula beta: 11.879 1/nm
WKB G at 2 nm: 9.181e-02 S/cm2
WKB J at 8 MV/cm: 5.236e-07 A/cm2
leading FN J at 8 MV/cm: 5.396e-07 A/cm2
Fits to exact-transmission data
m=0.20 m0: B=174.55 MV/cm, beta=8.204 1/nm, phi=3.191 eV
m=0.42 m0: B=253.22 MV/cm, beta=11.898 1/nm, phi=3.192 eV
m=1.00 m0: B=390.92 MV/cm, beta=18.356 1/nm, phi=3.195 eV
example phi in SI: 5.115e-19 J
recovered mass: 0.422 m0
wrongly assumed mass: 0.50 m0
phi from B alone, wrong mass: 3.018 eV
phi from beta alone, wrong mass: 2.697 eV
raw B from ln J: 268.78 MV/cm
raw beta from ln G: 12.356 1/nm
phi from both raw slopes: 3.263 eV
Neglected effects
300 K: B: 248.65 MV/cm
300 K: beta: 11.879 1/nm
300 K: extracted phi: 3.140 eV
300 K: J ratio to 0 K at 8 MV/cm: 1.299
rough optical permittivity: 2.1
image force: B: 247.31 MV/cm
image force: beta: 11.585 1/nm
image force: extracted phi: 3.202 eV
rough band gap: 9.0 eV
two-band: B: 224.37 MV/cm
two-band: beta: 9.536 1/nm
two-band: extracted phi: 3.529 eV
collector reflection: B: 253.35 MV/cm
collector reflection: phi: 3.194 eV
collector barrier excess: 0.2 eV
unlike electrodes: phi: 3.151 eV
J/(G V) at 0.1 V, 2 nm: 1.0057
\end{verbatim}
